# Diffusive washout of the standing-wave carrier grating in a 1550 nm laser

## Problem

In a laser cavity, two opposed waves of the same frequency form a standing wave. Stimulated emission removes more carriers at the antinodes than at the nodes, and so imprints a periodic modulation, a carrier grating, on the active region. Diffusion works against it.

Calculate the factor $S$ by which diffusion reduces the amplitude of this grating in steady state. The vacuum wavelength is $\lambda=1550$ nm, the refractive index $n=3.5$, the carrier diffusivity $D=10\ \mathrm{cm^2/s}$ and the carrier lifetime $\tau=1$ ns.

The factor compares two gratings, one with immobile carriers ($D=0$) and one with mobile carriers. The mean carrier density, the optical drive and the lifetime are the same in both. The drive is weak: the rate at which stimulated emission relaxes a small density change (group velocity times differential gain times photon density) is small compared with $1/\tau$. The lifetime is the differential one, which governs the return of a small density change to equilibrium.

## Hints

1. Carriers respond to the intensity, not to the field. What is the period of the intensity?
2. Write the carrier density as a mean value plus a small cosine. What does the second derivative do to a cosine?
3. In steady state the drive of the grating balances its losses. How many loss channels are there, and which one survives at $D=0$?
4. Before putting in numbers, compare the distance a carrier diffuses in its lifetime with the grating period.

## Solution

### The grating wavenumber

Inside the medium the optical wavenumber is $k=2\pi n/\lambda$. Let the forward wave have unit amplitude and the backward wave a real amplitude $r$ between 0 and 1:

$$E(z)=e^{ikz}+r\,e^{-ikz}.$$

The time-averaged intensity is proportional to

$$|E|^2=(e^{ikz}+re^{-ikz})(e^{-ikz}+re^{ikz})=1+r^2+r\left(e^{2ikz}+e^{-2ikz}\right)=1+r^2+2r\cos 2kz .$$

The grating wavenumber is therefore

$$q=2k=\frac{4\pi n}{\lambda},$$

and its period is $2\pi/q=\lambda/(2n)$. Dividing by the mean, we write the photon density as $\Phi(z)=\Phi_0(1+V\cos qz)$ with visibility $V=2r/(1+r^2)$. Unequal waves lower $V$ but leave $q$ unchanged.

### The carrier balance

Let $N$ be the carrier density, $P$ the pump rate per volume, $R(N)$ the recombination rate without stimulated emission, $v_g$ the group velocity and $g(N)$ the gain per length. With constant $D$,

$$\frac{\partial N}{\partial t}=P-R(N)-v_g\,g(N)\,\Phi(z)+D\frac{\partial^2N}{\partial z^2}.$$

Insert $N=\bar N+N_1\cos qz$ with small $N_1$. The uniform part fixes the mean density. The product of the gain grating and the light grating also has a uniform part, $-\tfrac12v_g\,g'(\bar N)\Phi_0VN_1$. Relative to the stimulated term it is at most about $v_g\,g'\Phi_0\tau/2$, so it is dropped at weak drive:

$$0=P-R(\bar N)-v_g\,g(\bar N)\,\Phi_0 .$$

For the part proportional to $\cos qz$, expand each term to first order:

- Recombination gives $-R'(\bar N)N_1$. This defines the differential lifetime, $1/\tau=R'(\bar N)$.
- Diffusion gives $-Dq^2N_1$, because $(\cos qz)''=-q^2\cos qz$.
- The modulated light gives the drive $G_1=-v_g\,g(\bar N)\,\Phi_0V$.
- The change of gain with density gives $-v_g\,g'(\bar N)\,\Phi_0N_1$. In the weak-drive regime $v_g\,g'\Phi_0\ll1/\tau$, so this term is dropped here. Variation 1 restores it.

What remains is

$$\frac{dN_1}{dt}=G_1-\left(\frac1\tau+Dq^2\right)N_1 .$$

With positive gain, $G_1$ is negative: the density is lowest at the antinodes, as expected.

### The suppression factor

In steady state,

$$N_1=\frac{G_1}{1/\tau+Dq^2}=\frac{\tau G_1}{1+q^2D\tau}.$$

For immobile carriers the same equation gives $N_1=\tau G_1$. The drive, with its sign and its visibility, cancels in the ratio:

$$S=1+q^2D\tau=1+\left(\frac{4\pi n}{\lambda}\right)^2D\tau .$$

### The numbers

The optical wavenumber is

$$k=\frac{2\pi\times3.5}{1.55\ \mu\mathrm m}=14.19\ \mu\mathrm m^{-1},\qquad q=2k=28.38\ \mu\mathrm m^{-1},$$

and the grating period is $1550\ \mathrm{nm}/7=221.4$ nm. The diffusion length $L=\sqrt{D\tau}$ follows from

$$D\tau=10\ \mathrm{cm^2/s}\times10^{-9}\ \mathrm s=10^{-8}\ \mathrm{cm^2}=1\ \mu\mathrm m^2,$$

so $L=1\ \mu$m. With unrounded $q$, $q^2D\tau=805.2$ and

$$S=1+805.2\approx806 .$$

Diffusion suppresses the grating roughly 800-fold and leaves 0.124 % of the amplitude that immobile carriers would show. A finite-difference solution of the linear balance over one period also gives 806.2. Using $k$ in place of $q$ would give 202.3, about four times too little, because the wavenumber enters squared.

### Two ways to see the result

**In space.** A carrier removed at one point is missed over a neighbourhood of size $L$. The steady-state response to a drive $G(z)$ is

$$\delta N(z)=\tau\int_{-\infty}^{\infty}K(z-z')\,G(z')\,dz',\qquad K-L^2K''=\delta(x).$$

Away from $x=0$ the bounded solution is $K=A\,e^{-|x|/L}$. Integrating the equation across $x=0$ gives $-L^2[K'(0^+)-K'(0^-)]=1$. The slope jumps by $-2A/L$, hence $2AL=1$ and $A=1/(2L)$. For a cosine drive the kernel multiplies the amplitude by

$$\int_{-\infty}^{\infty}\frac{e^{-|x|/L}}{2L}\cos qx\,dx=\mathrm{Re}\,\frac1L\int_0^\infty e^{-(1/L-iq)x}dx=\mathrm{Re}\,\frac{1}{1-iqL}=\frac1{1+q^2L^2},$$

which is $1/S$. Here $qL=28.38$: the kernel averages over several periods, and maxima and minima nearly cancel.

**In time.** Without a drive, the grating decays at the rate $1/\tau+Dq^2$, that is, with a time constant of 1.24 ps. The factor $S$ is the ratio of the carrier lifetime to this grating lifetime. Carriers need not recombine to erase the grating; they need only move a fraction of a period.

### Limits, and what the large number means

For $qL\ll1$ carriers recombine before they cross a noticeable part of a period, and $S\to1$. For $qL\gg1$,

$$N_1\approx\frac{G_1}{Dq^2},$$

which no longer contains the lifetime. Doubling $\tau$ at fixed drive would nearly double $S$, yet leave the actual grating almost unchanged. The factor grows because the hypothetical grating of immobile carriers grows. To judge the remaining grating itself, $G_1/(Dq^2)$ is the more useful quantity.

### Is diffusion a fair description at this scale?

**Mean free path.** Diffusion requires many collisions within a distance $1/q$. To size the error, give all carriers one speed $v$, isotropic scattering with time $\tau_m$, and an isotropic drive. Let $f(c)$ be the grating amplitude of carriers whose velocity makes an angle of cosine $c$ with the $z$ axis, and $N_1=\frac12\int_{-1}^1f\,dc$. In steady state

$$\left(\frac1\tau+\frac1{\tau_m}+iqvc\right)f=G_1+\frac{N_1}{\tau_m}.$$

Divide by the bracket and average over $c$. With $1/\tau'=1/\tau+1/\tau_m$, the imaginary part is odd in $c$ and drops out, leaving

$$A=\frac12\int_{-1}^{1}\frac{dc}{1/\tau'+iqvc}=\frac{\arctan(qv\tau')}{qv},\qquad N_1=A\left(G_1+\frac{N_1}{\tau_m}\right).$$

Solving for $N_1$ and dividing it into $\tau G_1$ gives

$$S_{\rm kin}=\tau\left(\frac1A-\frac1{\tau_m}\right).$$

Since $D=v^2\tau_m/3$, the mean free path is $v\tau_m=3D/v$. For holes of mass $0.45\,m_e$ at 300 K the rms speed is 174 km/s, which gives a path of 17 nm and $q\,v\tau_m=0.49$. The result is $S_{\rm kin}=760$, or 5.7 % below the diffusion value. The single speed understates the effect: a Maxwell spread of speeds with the same $D$ and $\tau_m$ gives 711, about 12 % below. This path is an overestimate, because it assigns the whole diffusivity to the holes; the next paragraph shows that their own share is smaller. With their own share the hole path is about 4 nm and the correction about 1 %. The lighter electrons have a much longer path: with the mobilities of the next paragraph it is about 75 nm, or $q\ell\approx2$, so the electrons alone are not diffusive at this period. In a relaxation-time estimate their effective mobility falls to about 0.55 of its value. Because the slow holes limit the joint motion, $S$ falls only to about 775, some 4 % below 806, when both paths and the imperfect neutrality discussed below are included. These estimates let the drive remove a thermal sample of carriers. Stimulated emission removes the slower carriers at the transition energy. For photons 10 to 70 meV above the gap the same relaxation-time model gives $S$ between about 745 and 765, or 5 to 8 % below 806, and at 40 meV the 711 above becomes about 670.

**Electrons and holes together.** The electric field between the two species makes them move jointly. Let $\mu_e,\mu_h$ be the mobilities, $\psi$ the potential, and $\mathcal E_{e,h}=(\bar N/e)\,dE_F/dN$ for each species, with $E_F$ its Fermi energy measured from its own band edge. The particle fluxes are

$$J_e=-\mu_e(\mathcal E_eN_e'-\bar N\psi'),\qquad J_h=-\mu_h(\mathcal E_hN_h'+\bar N\psi').$$

Neutrality means $N_e=N_h=N$, and zero net current means $J_e=J_h=J$. Divide each flux by its mobility and add; the field cancels:

$$J\left(\frac1{\mu_e}+\frac1{\mu_h}\right)=-(\mathcal E_e+\mathcal E_h)N'\quad\Rightarrow\quad D=\frac{\mu_e\mu_h}{\mu_e+\mu_h}(\mathcal E_e+\mathcal E_h).$$

For parabolic bands with masses $0.05\,m_e$ and $0.45\,m_e$ at $2\times10^{18}\ \mathrm{cm^{-3}}$ and 300 K, $\mathcal E_e=81.2$ mV and $\mathcal E_h=28.3$ mV. With $\mu_e/\mu_h=30$, the given $D$ corresponds to $\mu_h=94\ \mathrm{cm^2/Vs}$. The holes' own diffusivity $\mu_h\mathcal E_h$ is then about $2.7\ \mathrm{cm^2/s}$, well below 10.

Neutrality is not perfect at a period of 221 nm. Replacing it by Poisson's equation, $\varepsilon q^2\psi_1=e(N_{h1}-N_{e1})$, with relative permittivity 13, and solving for both densities gives $S=802$ for the mean of the electron and hole amplitudes, a change of $-0.5$ %. This holds for a thick active region. In a thin layer the field fringes into the cladding and binds the two species less: with the same $\mathcal E$ and mobilities the change is about $-0.7$ % for a 150 nm layer, $-1.7$ % for six 8 nm wells with 10 nm barriers and $-4.6$ % for a single 8 nm well.

**Carrier temperature.** The balance assumes a uniform carrier temperature, but the grating decays in 1.24 ps, comparable with the time carriers need to cool to the lattice. Carriers flowing toward the antinodes bring more energy than the emitted photons remove above the gap, so the antinodes run warmer, which opposes the refilling. An energy-balance estimate with constant scattering times, the masses, density and mobilities above, and assumed cooling times of 0.1 to 1 ps lowers $S$ by about 5 to 15 %.

**Which diffusivity?** For a dilute carrier gas both $\mathcal E$ would equal $k_BT/e=25.9$ mV. At the density above, their sum is 2.1 times larger, mainly because the electrons are degenerate. This does not correct the answer for a given $D$. It matters if $D$ is inferred from mobilities by the dilute Einstein relation: at the same mobilities one would find a $D$ smaller by this factor, and $S\approx381$. These figures hold for parabolic bands. The electron Fermi energy is about 0.11 eV in a gap of 0.8 eV, and a conduction-band nonparabolicity of 1.1 to 1.25 eV$^{-1}$ lowers $\mathcal E_e$ to about 66 mV, the factor to about 1.8, and raises this $S$ to about 440. The band edges are also taken as rigid. The shrinkage of the gap with density, some 30 to 40 meV here, lowers the sum by a further 8 to 13 mV; on its own this takes the factor from 2.1 to about 1.9 to 2.0 and this $S$ from 381 to about 410 to 435.

## Variation 1: a laser well above the weak-drive limit

*The differential gain is $a=2.5\times10^{-16}\ \mathrm{cm^2}$, the group index 3.8 and the mean photon density $\Phi_0=4\times10^{14}\ \mathrm{cm^{-3}}$. The standing wave has full visibility, and recombination is linear, $R=N/\tau$. By what factor does diffusion now reduce the grating contrast?*

Let the gain be $g=a(N-N_{\rm tr})$, with transparency density $N_{\rm tr}$, and put $u=N-N_{\rm tr}$. Define

$$s=v_ga\Phi_0\tau=\frac{3.00\times10^{10}}{3.8}\times2.5\times10^{-16}\times4\times10^{14}\times10^{-9}=0.789 .$$

The rate $v_ga\Phi_0$ at which stimulated emission relaxes a density change is comparable with $1/\tau$, so it cannot be dropped. The steady balance becomes

$$0=P'-\frac u\tau\left[1+s(1+\cos qz)\right]+Du'',\qquad P'=P-\frac{N_{\rm tr}}\tau .$$

It is linear in $u$, so the contrast $C=-u_1/u_0$, the first cosine amplitude over the mean, does not depend on the pump. We compare the contrasts at the same $s$.

**Immobile carriers.** With $\theta=qz$, $\alpha=1+s$ and $\beta=s$, $u=P'\tau/(\alpha+\beta\cos\theta)$. The substitution $t=\tan(\theta/2)$ gives the mean

$$\left\langle\frac1{\alpha+\beta\cos\theta}\right\rangle=\frac1\pi\int_{-\infty}^{\infty}\frac{dt}{(\alpha+\beta)+(\alpha-\beta)t^2}=\frac1{\sqrt{\alpha^2-\beta^2}}=\frac1{\sqrt{1+2s}} .$$

Since $\beta\cos\theta=(\alpha+\beta\cos\theta)-\alpha$,

$$\frac{u_1}{P'\tau}=2\left\langle\frac{\cos\theta}{\alpha+\beta\cos\theta}\right\rangle=\frac2s\left(1-\frac{1+s}{\sqrt{1+2s}}\right).$$

Dividing by the mean and changing the sign,

$$C_0=\frac2s\left(1+s-\sqrt{1+2s}\right)=46.5\ \% .$$

**Mobile carriers.** Write $u=u_0+u_1\cos\theta+u_2\cos2\theta+\dots$ The product $\cos\theta\,(u_0+u_2\cos2\theta)$ contributes $u_0+u_2/2$ to the first harmonic, so

$$(1+s+q^2D\tau)\,u_1+s\left(u_0+\frac{u_2}2\right)=0 .$$

The second harmonic is damped by $4q^2D\tau$ and driven by $su_1/2$. It is of order $su_1/(8q^2D\tau)$ and negligible. Hence

$$C_D=\frac{s}{1+s+q^2D\tau}=\frac{0.789}{807.0}=0.098\ \% .$$

The ratio is $C_0/C_D\approx475$. This compares the gratings at equal mean density. The choice now matters: at the same $s$, the ratio of amplitudes is 530 at equal pump $P'$, and 619 at equal modal gain $\langle u(1+\cos qz)\rangle$, the quantity a laser clamps. The visibility no longer cancels either: for small $V$ the contrast ratio tends to $(1+s+q^2D\tau)/(1+s)=451$. A finite-difference solution of the full balance, which keeps the higher harmonics, agrees with both contrasts within 2 parts in $10^4$ at $s=0.001$, 0.1, 0.789 and 3.

Diffusion has not become less effective. The weak-drive formula would predict a remaining contrast $s/S$, which is also 0.098 %. What changed is the reference: stimulated emission also speeds up the relaxation of a density change, from the rate $1/\tau$ to about $(1+s)/\tau$. Beside diffusion this hardly matters, but it holds the contrast of immobile carriers to 46.5 %, instead of the 78.9 % of the linear estimate $C_0\approx s$. The mean rate alone gives $s/(1+s)=44.1$ %; the rest comes from the second harmonic, which is not negligible without diffusion. For small $s$, $\sqrt{1+2s}\approx1+s-s^2/2+s^3/2$, so $C_0\approx s(1-s)$. To first order in $s$, and for $q^2D\tau\gg1$, the factor falls by the fraction $s$ at equal mean density, and by $s/2$ at equal modal gain.

## Variation 2: the quoted nanosecond is a total lifetime

*Suppose that 1 ns is the ratio $\tau_{\rm tot}=\bar N/R(\bar N)$, and that Auger recombination, $R=CN^3$, dominates. The drive is weak again. What is the suppression?*

A small density change relaxes at the slope of $R$, not at the ratio $R/N$:

$$\frac1\tau=R'(\bar N)=3C\bar N^2=\frac{3R(\bar N)}{\bar N}=\frac3{\tau_{\rm tot}} .$$

The differential lifetime is one third of a nanosecond, and

$$S=1+\frac{q^2D\tau_{\rm tot}}3=1+\frac{805.2}3\approx269 .$$

The remaining grating hardly notices. At the same drive its amplitude changes by the factor $(1+805.2)/(3+805.2)$, a reduction of about 0.25 %. Again the reference has moved, this time because immobile carriers relax three times faster.

For a mixture $R=AN+BN^2+CN^3$ with non-negative coefficients, $R'=A+2BN+3CN^2$ lies between $R/N$ and $3R/N$. At a total lifetime of 1 ns and the given $D$, the weak-drive factor then lies between 269 and 806.

## The model beside a real laser

The parameters are round values in the rough regime of an InGaAsP/InP laser at 1550 nm: carrier densities of some $10^{18}\ \mathrm{cm^{-3}}$, lifetimes of the order of a nanosecond and a joint diffusivity limited by the slow holes. The masses, gain slope and photon density are likewise rough choices, not data for a particular device. The drive is weak only within a few percent of threshold: with the masses and density above and linear recombination, $s=0.1$ is reached 3 to 5 % above threshold and $s=0.789$ at about 1.3 to 1.4 times threshold. At the photon density chosen here the factor goes from 806 to 475 at equal mean density, or 619 at equal modal gain. Auger recombination can take it to 269 if a total lifetime has been used. Heating acts partly through $D$: if the mobilities fall as $T^{-2}$, an assumed law, then at 350 K with density and lifetime held fixed $D$ drops to $7.7\ \mathrm{cm^2/s}$ and $S$ to 624. The finite mean free paths and imperfect neutrality matter far less, about 4 to 8 % together in the two-species estimates above; a carrier-temperature grating may take off 5 to 15 %. In a real waveguide $q$ is set by the modal index, not by the index of the active material: a core of index 3.5 and 50 to 200 nm thickness in InP cladding (index 3.17) has a TE modal index of 3.18 to 3.26, which gives $S$ between about 665 and 700. "Roughly 800-fold" thus belongs to the stated $D$ and $n$, a differential lifetime of 1 ns, weak drive and a uniform carrier temperature. In each of the cases worked here, taken one at a time, the suppression remains above two hundredfold. This is not a floor for real lasers: with linear recombination, equal mean density and full visibility the factor falls below 200 for $s$ above about 4, a photon density of about $2\times10^{15}\ \mathrm{cm^{-3}}$, and Auger recombination together with stimulated emission lowers it further. At low visibility this crossing comes at $s\approx3$; at equal modal gain and full visibility it comes only near $s\approx25$. The numerical output below lists the values of the main result and the variations. It does not include the estimates for the Maxwell spread, the electron path, nonparabolicity, gap shrinkage, thin layers, carrier temperature, the modal index, the energy-selective drive, the comparisons at equal pump, equal modal gain or reduced visibility, the pump ratios or the drive at which the factor falls below 200.

## Table of computed values

```
wavelength: 1550 nm
refractive index: 3.5
diffusivity: 10 cm2/s
lifetime: 1 ns
optical wavenumber k: 14.19 1/um
grating wavenumber q: 28.38 1/um
grating period: 221.4 nm
diffusion length: 1 um
q times diffusion length: 28.38
q^2 D tau: 805.2
SUPPRESSION: 806.2
suppression, grid solution: 806.2
remaining fraction: 0.124 %
grating decay time: 1.24 ps
wrong result with k for q: 202.3
-- stimulated emission
differential gain: 2.5e-16 cm2
group index: 3.8
photon density: 4e+14 1/cm3
stimulated rate times lifetime s: 0.7889
contrast, immobile: 46.48 %
contrast, mobile: 0.09776 %
suppression while lasing: 475.5
-- Auger, 1 ns taken as total lifetime
suppression, Auger: 269.4
-- finite mean free path (overestimated)
electron mass: 0.05 m_e
hole mass: 0.45 m_e
temperature: 300 K
hole rms speed: 174.1 km/s
mean free path: 17.23 nm
q times mean free path: 0.4889
suppression, kinetic: 760.4
change: -5.7 %
-- degeneracy
carrier density: 2e+18 1/cm3
thermal energy: 25.85 meV
electron diffusion energy: 81.21 meV
hole diffusion energy: 28.25 meV
diffusivity over Einstein value: 2.117
suppression, Einstein value: 381.3
-- imperfect neutrality
mobility ratio: 30
implied hole mobility: 94.41 cm2/Vs
relative permittivity: 13
suppression, two species: 801.9
change: -0.5 %
-- warm device, mobility as T^-2
device temperature: 350 K
diffusivity, warm: 7.738 cm2/s
suppression, warm: 624.0
```
